# Threshold separation, band gap and trap charge in gated two-dimensional semiconductors: verification in Python

```python
"""
Result under test: separation of electron and hole thresholds of a gated 2D semiconductor,
    V_e - V_h = Eg/e + e*Nt/C - (kT/e)*[s(u_e) + s(u_h)],
    s(u) = -ln(1 - exp(-u)) + u/(exp(u) - 1),   u = n_read/(D*kT).
Eg: transport gap; Nt: in-gap traps per area, empty around the hole reading and full around
the electron reading;
C: geometric gate capacitance per area; D: band density of states per area and energy;
n_read: carrier density at which the tangent to the conductance curve is drawn.
A threshold is the gate voltage where that tangent reaches zero conductance.
Independent road: grid Poisson solution, numerical occupation integrals, root search for the
channel potential at each gate voltage, and numerical extrapolation of the conductance.
Units: V, eV, cm^-2, F/cm^2, nm. Energies are measured from midgap.
"""
from dataclasses import dataclass
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, ellipkm1

q = sc.e
T = 300.0
kT = sc.k * T / q
gap = 2.1
mass_e, mass_h, degeneracy = 0.3, 0.4, 2
n_traps = 5e12
trap_margin = 0.2                       # distance of the trap band from each band edge, eV
trap_width = gap - 2 * trap_margin
liquid_nm, liquid_eps = 1.0, 8.0
oxide_nm, oxide_eps = 285.0, 3.9
read_liquid, read_oxide = 1e13, 2e12


def band_dos(mass):
    return degeneracy * mass * sc.m_e / (2 * np.pi * sc.hbar**2) * q * 1e-4


dos_e, dos_h = band_dos(mass_e), band_dos(mass_h)
nodes, weights = np.polynomial.legendre.leggauss(160)
uniform_traps = (0.5 * trap_width * nodes, 0.5 * weights)
discrete_traps = (np.array([-0.6, 0.3]), np.array([0.7, 0.3]))


def band_density(fermi_above_edge, dos):
    """Numerical integral of density of states times Fermi occupation."""
    top = max(fermi_above_edge, 0.0) + 40 * kT
    energy = 0.5 * top * (nodes + 1)
    return dos * 0.5 * top * np.dot(weights, expit((fermi_above_edge - energy) / kT))


def poisson_channel_charge(thickness, eps_r, gate_volt, sheet=0.0, cells=285):
    """Charge (C/cm^2) on a grounded channel; 'sheet' is a charge one cell away from it."""
    link = sc.epsilon_0 * eps_r / (thickness * 1e-9 / cells) * 1e-4
    size = cells - 1
    matrix = link * (2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1))
    source = np.zeros(size)
    source[0] += sheet
    source[-1] += link * gate_volt
    return -link * np.linalg.solve(matrix, source)[0]


@dataclass
class Device:
    cap: float
    traps: float = n_traps
    trap_shape: tuple = uniform_traps
    fixed: float = 0.0                  # fixed negative charges per area, at the channel plane
    upper_band: float = 0.0             # height of a second conduction band above the first, 0 = absent
    crowding: float = 0.0               # relative growth of the drop at charge crowd_ref
    crowd_ref: float = 1e13
    contact: float = 0.0                # contact/channel resistance at the read-out density

    def drop(self, number):
        return q * number / self.cap * (1 + self.crowding * abs(number) / self.crowd_ref)

    def carriers(self, phi, sign):
        if sign < 0:
            return band_density(-phi - gap / 2, dos_h)
        total = band_density(phi - gap / 2, dos_e)
        if self.upper_band:
            total += band_density(phi - gap / 2 - self.upper_band, dos_e)
        return total

    def net_number(self, phi):
        energies, share = self.trap_shape
        filled = np.dot(share, expit((phi - energies) / kT))
        return (self.carriers(phi, 1) - self.carriers(phi, -1)
                + self.traps * (filled - 0.5) + self.fixed)

    def potential(self, volt):
        limit = gap / 2 + 1
        return brentq(lambda p: p + self.drop(self.net_number(p)) - volt,
                      -limit, limit, xtol=1e-14, rtol=1e-14)

    def read_voltage(self, sign, density):
        far = gap / 2 + 1 + self.drop(density + self.traps + abs(self.fixed))
        return brentq(lambda v: self.carriers(self.potential(v), sign) - density,
                      0.0, sign * far, xtol=1e-12, rtol=1e-13)

    def threshold(self, sign, density):
        volt = self.read_voltage(sign, density)
        step = 2e-4 * (gap / 2 + 1 + self.drop(density + self.traps))

        def conductance(v):
            n = self.carriers(self.potential(v), sign)
            return n / (1 + self.contact * n / density)

        slope = (conductance(volt + step) - conductance(volt - step)) / (2 * step)
        return volt - conductance(volt) / slope

    def separation(self, density):
        return self.threshold(1, density) - self.threshold(-1, density)


def thermal_term(density):
    total = 0.0
    for dos in (dos_e, dos_h):
        u = density / (dos * kT)
        total += -np.log1p(-np.exp(-u)) + u / np.expm1(u)
    return kT * total


def formula(cap, traps, density):
    return gap + q * traps / cap - thermal_term(density)


# Capacitances: grid solution for the simulated devices, plate formula for the derived result.
grid_liquid = -poisson_channel_charge(liquid_nm, liquid_eps, 1.0)
grid_oxide = -poisson_channel_charge(oxide_nm, oxide_eps, 1.0)
cap_liquid = sc.epsilon_0 * liquid_eps / (liquid_nm * 1e-9) * 1e-4
cap_oxide = sc.epsilon_0 * oxide_eps / (oxide_nm * 1e-9) * 1e-4
assert np.isclose(grid_liquid, cap_liquid, rtol=1e-8)
assert np.isclose(grid_oxide, cap_oxide, rtol=1e-8)

liquid, oxide = Device(grid_liquid), Device(grid_oxide)
liquid_e, liquid_h = (liquid.threshold(s, read_liquid) for s in (1, -1))
oxide_e, oxide_h = (oxide.threshold(s, read_oxide) for s in (1, -1))
sep_liquid, sep_oxide = liquid_e - liquid_h, oxide_e - oxide_h
clean_liquid = Device(grid_liquid, traps=0.0).separation(read_liquid)
clean_oxide = Device(grid_oxide, traps=0.0).separation(read_oxide)

# Main result with and without traps; oxide tolerance covers traps not fully recharged.
assert abs(sep_liquid - formula(cap_liquid, n_traps, read_liquid)) < 1e-3
assert abs(sep_oxide - formula(cap_oxide, n_traps, read_oxide)) < 5e-3
assert abs(clean_liquid - formula(cap_liquid, 0.0, read_liquid)) < 1e-3
assert abs(clean_oxide - formula(cap_oxide, 0.0, read_oxide)) < 5e-3

# Degenerate carriers: only the gap and the trap charge remain.
sep_degenerate = liquid.separation(6e13)
assert abs(sep_degenerate - gap - q * n_traps / cap_liquid) < 1e-3

# Fixed charge moves both thresholds equally. The energy distribution of traps is irrelevant as
# long as they stay empty around the hole reading and full around the electron reading.
fixed_number = 1e12
charged = Device(grid_oxide, fixed=fixed_number)
shift_e = charged.threshold(1, read_oxide) - oxide_e
shift_h = charged.threshold(-1, read_oxide) - oxide_h
assert abs(shift_e - q * fixed_number / cap_oxide) < 5e-3
assert abs(shift_e - shift_h) < 5e-3
sep_discrete = Device(grid_oxide, trap_shape=discrete_traps).separation(read_oxide)
assert abs(sep_discrete - sep_oxide) < 5e-3

# Capacitance at which trap charge costs as much voltage as the gap.
cap_cross = q * n_traps / gap
sep_cross = Device(cap_cross).separation(read_liquid)
assert abs(sep_cross + thermal_term(read_liquid) - 2 * gap) < 2e-3
cross_nm = sc.epsilon_0 * oxide_eps / (cap_cross * 1e4) * 1e9

# Motion of the Fermi level per gate volt at midgap, with the traps in equilibrium.
trap_dos = n_traps / trap_width
crawl = []
for device, cap in ((liquid, cap_liquid), (oxide, cap_oxide)):
    rate = (device.potential(0.01) - device.potential(-0.01)) / 0.02
    assert np.isclose(rate, 1 / (1 + q * trap_dos / cap), rtol=1e-3)
    crawl.append(rate)

# Threshold read at a fixed low density instead of by extrapolation.
low_density = 1e10
sep_low = liquid.read_voltage(1, low_density) - liquid.read_voltage(-1, low_density)
low_formula = gap + q * (n_traps + 2 * low_density) / cap_liquid
low_formula += kT * sum(np.log(np.expm1(low_density / (d * kT))) for d in (dos_e, dos_h))
assert abs(sep_low - low_formula) < 2e-3

# Sizes of neglected effects.
crowd_ref = read_liquid + n_traps / 2
cap_loss = 0.30
crowding = 0.5 * (1 / (1 - cap_loss) - 1)
d_crowd = Device(grid_liquid, crowding=crowding,
                 crowd_ref=crowd_ref).separation(read_liquid) - sep_liquid
contact = 0.20
d_contact_liquid = Device(grid_liquid, contact=contact).separation(read_liquid) - sep_liquid
d_contact_oxide = Device(grid_oxide, contact=contact).separation(read_oxide) - sep_oxide
upper = 0.03
d_upper = Device(grid_liquid, upper_band=upper).separation(read_liquid) - sep_liquid
area_ratio = 10.0
d_gate = Device(grid_liquid / (1 + 1 / area_ratio)).separation(read_liquid) - sep_liquid

# Trap charge one grid cell (1 nm) inside the oxide: weight of its gate-voltage cost.
depth = oxide_nm / 285
weight = poisson_channel_charge(oxide_nm, oxide_eps, 0.0, -q * n_traps) / (q * n_traps)
assert np.isclose(weight, 1 - depth / oxide_nm, rtol=1e-8)
d_depth = (weight - 1) * q * n_traps / cap_oxide

# Unscreened zero-temperature exchange shift of the Fermi level, from the Coulomb integral.
coulomb = q / (4 * np.pi * sc.epsilon_0) * 1e9
eps_mean = 0.5 * (liquid_eps + oxide_eps)


def exchange(density):
    kf = np.sqrt(4 * np.pi * density * 1e-14 / degeneracy)
    integral = quad(lambda k: 4 * k / (k + kf) * ellipkm1(((kf - k) / (kf + k))**2),
                    0, kf, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
    return -coulomb / (2 * np.pi * eps_mean) * integral


kf_read = np.sqrt(4 * np.pi * read_liquid * 1e-14 / degeneracy)
assert np.isclose(exchange(read_liquid), -2 * coulomb * kf_read / (np.pi * eps_mean), rtol=1e-6)
dn = 1e-2 * read_liquid
ex_slope = (exchange(read_liquid + dn) - exchange(read_liquid - dn)) / (2 * dn)
d_exchange = 2 * (exchange(read_liquid) - read_liquid * ex_slope)

# Oxide field and tunnelling through a triangular barrier at the electron read-out point.
volt_liquid = liquid.read_voltage(1, read_liquid)
volt_oxide = oxide.read_voltage(1, read_oxide)
field_oxide = (volt_oxide - oxide.potential(volt_oxide)) / oxide_nm        # V/nm
field_liquid = (volt_liquid - liquid.potential(volt_liquid)) / liquid_nm
barrier, tunnel_mass = 3.0, 0.4
exit_nm = barrier / field_oxide
assert exit_nm < oxide_nm
decay = quad(lambda x: np.sqrt(2 * tunnel_mass * sc.m_e * q
                               * max(barrier - field_oxide * x, 0.0)) / sc.hbar * 1e-9,
             0, exit_nm)[0]
log_tunnel = -2 * decay / np.log(10)

print(f"Temperature: {T:.0f} K; kT = {kT*1e3:.2f} meV")
print(f"Gap: {gap:.2f} eV; masses e, h: {mass_e}, {mass_h}; degeneracy {degeneracy}")
print(f"Band density of states e, h: {dos_e:.3e}, {dos_h:.3e} cm^-2 eV^-1")
print(f"Traps: {n_traps:.1e} cm^-2 over {trap_width:.2f} eV")
print(f"Trap density per energy: {trap_dos:.3e} cm^-2 eV^-1")
print(f"Double layer: {liquid_nm:.1f} nm, relative permittivity {liquid_eps:.1f}")
print(f"Oxide: {oxide_nm:.0f} nm, relative permittivity {oxide_eps:.1f}")
print(f"Capacitance, liquid: {cap_liquid*1e6:.3f} uF/cm2")
print(f"Capacitance, oxide: {cap_oxide*1e6:.5f} uF/cm2")
print(f"Capacitance ratio liquid/oxide: {cap_liquid/cap_oxide:.0f}")
print(f"Read-out density, liquid and oxide: {read_liquid:.1e}, {read_oxide:.1e} cm^-2")
print(f"Trap voltage e*Nt/C, liquid: {q*n_traps/cap_liquid:.4f} V")
print(f"Trap voltage e*Nt/C, oxide: {q*n_traps/cap_oxide:.2f} V")
print(f"Thermal term, liquid: {thermal_term(read_liquid):.4f} V")
print(f"Thermal term, oxide: {thermal_term(read_oxide):.4f} V")
print(f"Thresholds e, h, liquid (simulated): {liquid_e:.4f}, {liquid_h:.4f} V")
print(f"Thresholds e, h, oxide (simulated): {oxide_e:.2f}, {oxide_h:.2f} V")
print(f"Separation, liquid, simulated: {sep_liquid:.4f} V")
print(f"Separation, liquid, formula: {formula(cap_liquid, n_traps, read_liquid):.4f} V")
print(f"Separation, oxide, simulated: {sep_oxide:.3f} V")
print(f"Separation, oxide, formula: {formula(cap_oxide, n_traps, read_oxide):.3f} V")
print(f"Separation/gap, liquid and oxide: {sep_liquid/gap:.3f}, {sep_oxide/gap:.1f}")
print(f"Separation without traps, liquid: {clean_liquid:.4f} V")
print(f"Separation without traps, oxide: {clean_oxide:.4f} V")
print(f"Separation, liquid, read at 6e13 cm^-2: {sep_degenerate:.4f} V")
print(f"Fermi-level motion per gate volt at midgap, liquid: {crawl[0]:.4f} eV/V")
print(f"Fermi-level motion per gate volt at midgap, oxide: {crawl[1]:.5f} eV/V")
print(f"Gate volts per eV at midgap, oxide: {1/crawl[1]:.1f} V/eV")
print(f"Fixed charge {fixed_number:.0e} cm^-2 at the channel plane, oxide gate: shifts e, h {shift_e:.2f}, {shift_h:.2f} V")
print(f"Separation, oxide, two discrete trap levels: {sep_discrete:.3f} V")
print(f"Crossover capacitance: {cap_cross*1e6:.3f} uF/cm2 = {cross_nm:.2f} nm of SiO2")
print(f"Separation at crossover (simulated): {sep_cross:.3f} V")
print(f"Separation, liquid, read at fixed {low_density:.0e} cm^-2: {sep_low:.4f} V")
print("Neglected effects, change of separation:")
print(f"  liquid, capacitance {cap_loss:.0%} lower at read-out: {d_crowd:+.4f} V")
print(f"  liquid, contact resistance {contact:.0%} of channel: {d_contact_liquid:+.4f} V")
print(f"  oxide, contact resistance {contact:.0%} of channel: {d_contact_oxide:+.2f} V")
print(f"  liquid, second conduction band {upper*1e3:.0f} meV higher: {d_upper:+.4f} V")
print(f"  liquid, unscreened exchange at zero temperature (mean permittivity {eps_mean:.2f}): {d_exchange:+.4f} V")
print(f"  liquid, no reference electrode, gate area x{area_ratio:.0f}: {d_gate:+.4f} V")
print(f"  oxide, traps {depth:.1f} nm inside oxide: {d_depth:+.3f} V")
print(f"Gate voltage at electron read-out, liquid: {volt_liquid:.3f} V")
print(f"Gate voltage at electron read-out, oxide: {volt_oxide:.2f} V")
print(f"Field at electron read-out, double layer: {field_liquid*10:.2f} MV/cm")
print(f"Field at electron read-out, oxide: {field_oxide*10:.2f} MV/cm")
print(f"Tunnel barrier {barrier:.1f} eV, mass {tunnel_mass}: log10(probability) {log_tunnel:.1f}")
print("success")
```

Running it gives:

```
Temperature: 300 K; kT = 25.85 meV
Gap: 2.10 eV; masses e, h: 0.3, 0.4; degeneracy 2
Band density of states e, h: 1.253e+14, 1.671e+14 cm^-2 eV^-1
Traps: 5.0e+12 cm^-2 over 1.70 eV
Trap density per energy: 2.941e+12 cm^-2 eV^-1
Double layer: 1.0 nm, relative permittivity 8.0
Oxide: 285 nm, relative permittivity 3.9
Capacitance, liquid: 7.083 uF/cm2
Capacitance, oxide: 0.01212 uF/cm2
Capacitance ratio liquid/oxide: 585
Read-out density, liquid and oxide: 1.0e+13, 2.0e+12 cm^-2
Trap voltage e*Nt/C, liquid: 0.1131 V
Trap voltage e*Nt/C, oxide: 66.12 V
Thermal term, liquid: 0.0143 V
Thermal term, oxide: 0.0847 V
Thresholds e, h, liquid (simulated): 1.1015, -1.0973 V
Thresholds e, h, oxide (simulated): 34.07, -34.06 V
Separation, liquid, simulated: 2.1988 V
Separation, liquid, formula: 2.1988 V
Separation, oxide, simulated: 68.129 V
Separation, oxide, formula: 68.132 V
Separation/gap, liquid and oxide: 1.047, 32.4
Separation without traps, liquid: 2.0857 V
Separation without traps, oxide: 2.0153 V
Separation, liquid, read at 6e13 cm^-2: 2.2131 V
Fermi-level motion per gate volt at midgap, liquid: 0.9376 eV/V
Fermi-level motion per gate volt at midgap, oxide: 0.02507 eV/V
Gate volts per eV at midgap, oxide: 39.9 V/eV
Fixed charge 1e+12 cm^-2 at the channel plane, oxide gate: shifts e, h 13.22, 13.22 V
Separation, oxide, two discrete trap levels: 68.132 V
Crossover capacitance: 0.381 uF/cm2 = 9.05 nm of SiO2
Separation at crossover (simulated): 4.186 V
Separation, liquid, read at fixed 1e+10 cm^-2: 1.9068 V
Neglected effects, change of separation:
  liquid, capacitance 30% lower at read-out: -0.0727 V
  liquid, contact resistance 20% of channel: -0.1205 V
  oxide, contact resistance 20% of channel: -10.59 V
  liquid, second conduction band 30 meV higher: +0.0006 V
  liquid, unscreened exchange at zero temperature (mean permittivity 5.95): -0.1221 V
  liquid, no reference electrode, gate area x10: +0.0113 V
  oxide, traps 1.0 nm inside oxide: -0.232 V
Gate voltage at electron read-out, liquid: 1.411 V
Gate voltage at electron read-out, oxide: 60.55 V
Field at electron read-out, double layer: 2.83 MV/cm
Field at electron read-out, oxide: 2.09 MV/cm
Tunnel barrier 3.0 eV, mass 0.4: log10(probability) -46.7
success
```
